# Choosing the difference step for a thermodynamic factor from noisy data: test program

```python
"""
Thermodynamic factor from noisy ln(gamma) data by central differences.

Result under test: if every datum is wrong by at most sigma and the third
derivative of ln(gamma) is at most M in size, the central difference with
step h is wrong by at most  sigma/h + M*h**2/6.  This bound is least at
h = (3*sigma/M)**(1/3), where it equals 3*sigma/(2*h).

Symbols: m molality (mol/kg), gamma mean ionic activity coefficient,
Phi = 1 + m*d ln(gamma)/dm thermodynamic factor, H half-width of the window
on which M holds, E cell voltage (V), p hydrogen pressure (Torr), T (K).
The ln(gamma) curve has round parameters in the rough regime of aqueous HCl.
"""
import itertools
import math
import numpy as np
import mpmath as mp
from scipy.constants import R, physical_constants
from scipy.optimize import minimize_scalar

F = physical_constants["Faraday constant"][0]
rng = np.random.default_rng(12345)


def bound(h, sigma, M):
    return sigma / h + M * h**2 / 6


def best_step(sigma, M):
    return (3 * sigma / M) ** (1 / 3)


def grid_step(sigma, M, spacing, n_max):
    """Best multiple of the data spacing, at most n_max spacings."""
    n_low = math.floor(best_step(sigma, M) / spacing)
    candidates = {min(max(n, 1), n_max) for n in (n_low, n_low + 1)}
    return min(candidates, key=lambda n: bound(n * spacing, sigma, M))


def worst_error(func, slope, x, h, sigma):
    """Largest actual error over all extreme choices of the two data errors."""
    return max(abs((func(x + h) + s1 * sigma - func(x - h) - s2 * sigma)
                   / (2 * h) - slope)
               for s1, s2 in itertools.product((-1, 1), repeat=2))


# ---- General tests on a cubic, whose third derivative is constant ----
M_cubic, sigma_cubic, x_cubic = 0.8, 0.002, 1.0


def cubic(x):
    return 0.3 * x - 0.5 * x**2 + M_cubic * x**3 / 6


slope_cubic = float(mp.diff(cubic, x_cubic))


def cubic_error(h, sigma=sigma_cubic):
    return worst_error(cubic, slope_cubic, x_cubic, h, sigma)


def numerical_minimum(sigma):
    return minimize_scalar(lambda h: cubic_error(h, sigma), bounds=(0.01, 0.9),
                           method="bounded", options={"xatol": 1e-10})


found = numerical_minimum(sigma_cubic)
h_cubic = best_step(sigma_cubic, M_cubic)
assert abs(found.x / h_cubic - 1) < 1e-5
assert abs(found.fun / (1.5 * sigma_cubic / h_cubic) - 1) < 1e-8
closed_minimum = 0.5 * (9 * M_cubic * sigma_cubic**2) ** (1 / 3)
assert abs(found.fun / closed_minimum - 1) < 1e-8
finer = numerical_minimum(sigma_cubic / 8)
assert abs(found.fun / finer.fun - 4) < 1e-6

# Cost of a wrong M: actual worst error against the closed formula
penalties = {}
for q in (0.5, 2.0):
    h_wrong = best_step(sigma_cubic, q * M_cubic)
    penalties[q] = cubic_error(h_wrong) / cubic_error(h_cubic)
    assert abs(penalties[q] - q ** (1 / 3) * (2 + 1 / q) / 3) < 1e-8

# Random errors of standard deviation sigma_cubic: the same step is best
noise_pairs = rng.normal(0, sigma_cubic, (2, 400000))


def rms_error(h):
    quotient = (cubic(x_cubic + h) + noise_pairs[0]
                - cubic(x_cubic - h) - noise_pairs[1]) / (2 * h)
    return float(np.sqrt(np.mean((quotient - slope_cubic) ** 2)))


rms_best = rms_error(h_cubic)
assert abs(rms_best / (math.sqrt(3) / 2 * sigma_cubic / h_cubic) - 1) < 0.01
rms_search = minimize_scalar(rms_error, bounds=(0.05, 0.5), method="bounded")
# Sampling noise of the 400000 pairs limits the agreement of the minimum
assert abs(rms_search.x / h_cubic - 1) < 0.01

# Two neighbouring multiples suffice: compare with a search of all multiples
for _ in range(300):
    s_try, M_try = 10 ** rng.uniform(-6, -1), 10 ** rng.uniform(-2, 2)
    n_try = grid_step(s_try, M_try, 0.05, 12)
    all_bounds = [bound(n * 0.05, s_try, M_try) for n in range(1, 13)]
    assert abs(bound(n_try * 0.05, s_try, M_try) / min(all_bounds) - 1) < 1e-12

# ---- Worked example: HCl cell readings ----
A, B, C = 1.2, 1.5, 0.25
T, p_ref = 298.15, 760.0
E0, E0_slope = 0.22, -0.6e-3       # rough values, V and V/K
reading_error = 0.1e-3             # V
m0, H, spacing = 1.2, 0.3, 0.05
n_max = round(H / spacing)
molality = np.round(0.1 + spacing * np.arange(39), 10)
i0 = int(np.argmin(abs(molality - m0)))


def ln_gamma(m, sqrt=np.sqrt):
    return -A * sqrt(m) / (1 + B * sqrt(m)) + C * m


def cell_voltage(m, temperature=T, pressure=p_ref):
    standard = E0 + E0_slope * (temperature - T)
    return (standard - 2 * R * temperature / F * (np.log(m) + ln_gamma(m))
            + R * temperature / (2 * F) * np.log(pressure / p_ref))


def ln_gamma_from_voltage(E, m, E_standard=E0):
    return F * (E_standard - E) / (2 * R * T) - np.log(m)


def true_derivative(m, order):
    return float(mp.diff(lambda z: ln_gamma(z, mp.sqrt), m, order))


sigma = F * reading_error / (2 * R * T)
slope_true = true_derivative(m0, 1)
Phi_true = 1 + m0 * slope_true
window = np.linspace(m0 - H, m0 + H, 61)
M_true = max(abs(true_derivative(m, 3)) for m in window)

voltage = cell_voltage(molality) + rng.uniform(-1, 1, 39) * reading_error
data = ln_gamma_from_voltage(voltage, molality)
assert np.max(abs(data - ln_gamma(molality))) <= sigma * (1 + 1e-9)

# Rough M from a least-squares fit in powers 1/2, 1 and 3/2 of m
basis = np.column_stack([molality**0.5, molality, molality**1.5])
solver = np.linalg.pinv(basis)


def fitted_third(coef, m):
    return 0.375 * (coef[0] * m**-2.5 - coef[2] * m**-1.5)


def fitted_M(coef):
    return float(np.max(abs(fitted_third(coef, window))))


coef = solver @ data
direct_third = float(mp.diff(lambda z: coef[0] * mp.sqrt(z) + coef[1] * z
                             + coef[2] * z * mp.sqrt(z), 0.8, 3))
assert abs(direct_third / fitted_third(coef, 0.8) - 1) < 1e-6
M_fit = fitted_M(coef)
assert M_fit >= M_true

h_star = best_step(sigma, M_fit)
n_step = grid_step(sigma, M_fit, spacing, n_max)
h = n_step * spacing


def quotient(values, n):
    return (values[i0 + n] - values[i0 - n]) / (2 * n * spacing)


slope_data = quotient(data, n_step)
Phi_data = 1 + m0 * slope_data
Phi_bound = m0 * bound(h, sigma, M_fit)
assert abs(Phi_data - Phi_true) <= Phi_bound
Phi_fit = 1 + m0 * (coef[0] / (2 * m0**0.5) + coef[1] + 1.5 * coef[2] * m0**0.5)

shifted = ln_gamma_from_voltage(voltage, molality, E0 + 0.005)
assert abs(quotient(shifted, n_step) - slope_data) < 1e-11

# Actual worst error and truncation against the bound at every allowed step
table = []
for n in range(1, n_max + 1):
    step = n * spacing
    actual = worst_error(ln_gamma, slope_true, m0, step, sigma)
    truncation = abs(quotient(ln_gamma(molality), n) - slope_true)
    assert truncation <= M_true * step**2 / 6
    assert actual <= bound(step, sigma, M_fit)
    table.append((step, sigma / step, M_fit * step**2 / 6,
                  bound(step, sigma, M_fit), actual))

# Repeat the whole algorithm on fresh noise
trial_M, trial_steps, trial_errors = [], [], []
for _ in range(2000):
    trial = ln_gamma(molality) + rng.uniform(-sigma, sigma, 39)
    M_now = fitted_M(solver @ trial)
    n_now = grid_step(sigma, M_now, spacing, n_max)
    error_now = m0 * abs(quotient(trial, n_now) - slope_true)
    assert M_now >= M_true
    assert error_now <= m0 * bound(n_now * spacing, sigma, M_now)
    trial_M.append(M_now)
    trial_steps.append(n_now * spacing)
    trial_errors.append(error_now)

# Third difference of the data: worst noise over all error signs
k = h
weights = np.array([-1, 2, -2, 1]) / (2 * k**3)
third_noise = max(abs(float(np.dot(weights, signs))) * sigma
                  for signs in itertools.product((-1, 1), repeat=4))
assert abs(third_noise / (3 * sigma / k**3) - 1) < 1e-12
third_centre = true_derivative(m0, 3)
assert third_noise > abs(third_centre)

# ---- Neglected effects, passed through the cell equation ----
weigh_error, pressure_error, bath_error = 5e-4, 1.0, 0.02
ends = np.array([m0 - h, m0 + h])


def apparent_shift(nominal, actual, **conditions):
    E = cell_voltage(actual, **conditions)
    return ln_gamma_from_voltage(E, nominal) - ln_gamma(nominal)


shift_m0 = apparent_shift(m0, m0 * (1 + weigh_error))
assert abs(shift_m0 / (weigh_error * Phi_true) - 1) < 1e-3
extra_m = float(np.max(abs(apparent_shift(ends, ends * (1 + weigh_error)))))
extra_p = float(np.max(abs(apparent_shift(ends, ends,
                                          pressure=p_ref + pressure_error))))
assert abs(extra_p / (pressure_error / (4 * p_ref)) - 1) < 2e-3
extra_T = float(np.max(abs(apparent_shift(ends, ends,
                                          temperature=T + bath_error))))
sigma_all = sigma + extra_m + extra_p + extra_T
n_all = grid_step(sigma_all, M_fit, spacing, n_max)
Phi_bound_all = m0 * bound(n_all * spacing, sigma_all, M_fit)

# Change of concentration scale: ionic mole fraction x = m/(2m + 1/W)
W = 0.018                          # kg/mol, rounded molar mass of water


def ln_x(m):
    return np.log(m / (2 * m + 1 / W))


d = 1e-4
Phi_x = float((np.log(m0 + d) + ln_gamma(m0 + d) - np.log(m0 - d)
               - ln_gamma(m0 - d)) / (ln_x(m0 + d) - ln_x(m0 - d)))
assert abs(Phi_x - Phi_true * (1 + 2 * m0 * W)) < 1e-6

# ---- Output ----
print(f"Cubic test: M = {M_cubic}, sigma = {sigma_cubic} (dimensionless)")
print(f"  best step, formula and search: {h_cubic:.5f}, {found.x:.5f}")
print(f"  least worst error, search: {found.fun:.6f}")
print(f"  least error ratio for sigma and sigma/8: {found.fun/finer.fun:.4f}")
print(f"  best step for rms error, search: {rms_search.x:.4f}")
print(f"  rms error at the formula step: {rms_best:.6f}")
print(f"  bound penalty, M halved: {penalties[0.5]:.4f}")
print(f"  bound penalty, M doubled: {penalties[2.0]:.4f}")
print(f"Model A, B: {A}, {B} (kg/mol)^0.5; C: {C} kg/mol")
print(f"Temperature: {T} K; reading error: {reading_error*1e3:.2f} mV")
print(f"Rough E0: {E0} V; rough slope of E0: {E0_slope*1e3:.1f} mV/K")
print(f"Data: {molality[0]} to {molality[-1]} mol/kg, spacing {spacing}")
print(f"Target molality: {m0} mol/kg; window H: {H} mol/kg")
print(f"sigma of ln gamma: {sigma:.6f}")
print(f"Fit a, b, c: {coef[0]:.4f}, {coef[1]:.4f}, {coef[2]:.4f}"
      " (powers of kg/mol)")
print(f"M from fit: {M_fit:.4f} (kg/mol)^3")
print(f"M of true curve: {M_true:.4f} (kg/mol)^3")
print(f"True third derivative at target: {third_centre:.4f} (kg/mol)^3")
print(f"Third-difference noise, k = {k:.2f} mol/kg: {third_noise:.4f}"
      " (kg/mol)^3")
print(f"Best continuous step: {h_star:.4f} mol/kg")
print(f"Chosen grid step: {h:.2f} mol/kg")
print("Step (mol/kg); then data term, truncation term, bound,")
print("actual worst error (all kg/mol):")
for row in table:
    print("  {:.2f}  {:.5f}  {:.5f}  {:.5f}  {:.5f}".format(*row))
print(f"ln gamma data at m0-h, m0+h: {data[i0-n_step]:.6f},"
      f" {data[i0+n_step]:.6f}")
print(f"Slope from data: {slope_data:.5f} kg/mol; true: {slope_true:.5f}")
print(f"Phi from data: {Phi_data:.4f}; bound on its error: {Phi_bound:.4f}")
print(f"Phi of true curve: {Phi_true:.4f}; Phi from fit: {Phi_fit:.4f}")
print(f"Bound relative to Phi: {100*Phi_bound/Phi_data:.2f} %")
print(f"Repeated noise sets: {len(trial_M)}")
print(f"  M from fit, range: {min(trial_M):.4f} to {max(trial_M):.4f}"
      " (kg/mol)^3")
print(f"  chosen step, range: {min(trial_steps):.2f} to"
      f" {max(trial_steps):.2f} mol/kg")
print(f"  largest error of Phi: {max(trial_errors):.4f}")
print(f"Added ln gamma error, weighing {100*weigh_error:.2f} %: {extra_m:.6f}")
print(f"Added ln gamma error, {pressure_error:.0f} Torr: {extra_p:.6f}")
print(f"Added ln gamma error, {bath_error} K: {extra_T:.6f}")
print(f"sigma with all added errors: {sigma_all:.6f}")
print(f"  grid step then: {n_all*spacing:.2f} mol/kg")
print(f"  bound on Phi error then: {Phi_bound_all:.4f}")
print(f"Rounded molar mass of water: {W} kg/mol")
print(f"Phi of true curve on ionic mole-fraction scale: {Phi_x:.4f}")
print(f"  change of Phi with scale: {Phi_x-Phi_true:.4f}")
print("finished without a failed check")
```

Output:

```
Cubic test: M = 0.8, sigma = 0.002 (dimensionless)
  best step, formula and search: 0.19574, 0.19574
  least worst error, search: 0.015326
  least error ratio for sigma and sigma/8: 4.0000
  best step for rms error, search: 0.1957
  rms error at the formula step: 0.008841
  bound penalty, M halved: 1.0583
  bound penalty, M doubled: 1.0499
Model A, B: 1.2, 1.5 (kg/mol)^0.5; C: 0.25 kg/mol
Temperature: 298.15 K; reading error: 0.10 mV
Rough E0: 0.22 V; rough slope of E0: -0.6 mV/K
Data: 0.1 to 2.0 mol/kg, spacing 0.05
Target molality: 1.2 mol/kg; window H: 0.3 mol/kg
sigma of ln gamma: 0.001946
Fit a, b, c: -0.9848, 0.9521, -0.1973 (powers of kg/mol)
M from fit: 0.3939 (kg/mol)^3
M of true curve: 0.2857 (kg/mol)^3
True third derivative at target: -0.1232 (kg/mol)^3
Third-difference noise, k = 0.25 mol/kg: 0.3736 (kg/mol)^3
Best continuous step: 0.2456 mol/kg
Chosen grid step: 0.25 mol/kg
Step (mol/kg); then data term, truncation term, bound,
actual worst error (all kg/mol):
  0.05  0.03892  0.00016  0.03909  0.03897
  0.10  0.01946  0.00066  0.02012  0.01967
  0.15  0.01297  0.00148  0.01445  0.01344
  0.20  0.00973  0.00263  0.01236  0.01056
  0.25  0.00778  0.00410  0.01189  0.00910
  0.30  0.00649  0.00591  0.01240  0.00840
ln gamma data at m0-h, m0+h: -0.238599, -0.152418
Slope from data: 0.17236 kg/mol; true: 0.17160
Phi from data: 1.2068; bound on its error: 0.0143
Phi of true curve: 1.2059; Phi from fit: 1.2140
Bound relative to Phi: 1.18 %
Repeated noise sets: 2000
  M from fit, range: 0.3921 to 0.3952 (kg/mol)^3
  chosen step, range: 0.25 to 0.25 mol/kg
  largest error of Phi: 0.0108
Added ln gamma error, weighing 0.05 %: 0.000635
Added ln gamma error, 1 Torr: 0.000329
Added ln gamma error, 0.02 K: 0.000248
sigma with all added errors: 0.003158
  grid step then: 0.30 mol/kg
  bound on Phi error then: 0.0197
Rounded molar mass of water: 0.018 kg/mol
Phi of true curve on ionic mole-fraction scale: 1.2580
  change of Phi with scale: 0.0521
finished without a failed check
```
